# Ponderomotive energy of an electron-hole pair in a terahertz field: test program

```python
# Result under test: the cycle-averaged quiver (ponderomotive) energy of an
# electron-hole pair in a field E0*cos(omega*t) is
#     U = (e*E0)^2 / (4*mu*omega^2),   1/mu = 1/m_e + 1/m_h,
# about 19 meV for mu = 0.058 free-electron masses, 1 THz, 10 kV/cm (peak).
# Working units: eV, nm, fs; charges in units of e, so force = field in V/nm.
# Material inputs are rough typical values in the regime of GaAs.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal

hbar = const.hbar / const.e * 1e15                 # eV fs
m0 = const.m_e / const.e * 1e12                    # eV fs^2 / nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm

# ---------- inputs ----------
mu_ratio, freq_THz, field_kVcm = 0.058, 1.0, 10.0
me_ratio = 0.067
gap, alpha = 1.42, 0.6                             # eV, 1/eV
eps_r, n_index, lattice = 12.9, 3.6, 0.565         # -, -, nm
phonon = 0.036                                     # eV
lutt1, lutt2, lutt3 = 7.0, 2.1, 2.9
density_cm3 = 1e14
mobilities = {300: (8000.0, 400.0), 77: (1e5, 5e3)}  # cm^2/Vs, electron, hole

mh_ratio = 1 / (1 / mu_ratio - 1 / me_ratio)
mu, me, mh = mu_ratio * m0, me_ratio * m0, mh_ratio * m0
force = field_kVcm * 1e-4                          # eV/nm
period = 1e3 / freq_THz                            # fs
omega = 2 * np.pi / period
photon = hbar * omega


def quiver(mass):
    return force**2 / (4 * mass * omega**2)


U = quiver(mu)
U_e, U_h = quiver(me), quiver(mh)
excursion = force / (mu * omega**2)
k_peak = force / photon
U_practical = (hbar**2 / m0) * force**2 / (4 * mu_ratio * photon**2)
assert abs(U_practical / U - 1) < 1e-12
U_SI = (const.e * (field_kVcm * 1e5)**2
        / (4 * mu_ratio * const.m_e * (2 * np.pi * freq_THz * 1e12)**2))
assert abs(U_SI / U - 1) < 1e-9                    # unit conversions
assert round(1e3 * U) == 19

# ---------- separation of the two-body kinetic energy ----------
K, k, A = sp.symbols("K k A", real=True)
a, b = sp.symbols("m_e m_h", positive=True)
electron_kin = (K * a / (a + b) + k + A)**2 / (2 * a)
hole_kin = (K * b / (a + b) - k - A)**2 / (2 * b)
separated = K**2 / (2 * (a + b)) + (k + A)**2 * (a + b) / (2 * a * b)
assert sp.simplify(electron_kin + hole_kin - separated) == 0


# ---------- Newton's equation for carriers created at rest ----------
def newton(mass, sign, phase, tau=np.inf):
    """Mean and peak of mass*v**2/2 over one (settled) cycle.

    For finite tau, v is the average velocity of the carriers, so the
    energy of the random motion caused by collisions is not included.
    """
    start = phase / omega
    settle = 0.0 if np.isinf(tau) else np.ceil(15 * tau / period) * period
    times = start + settle + period * np.arange(400) / 400
    sol = solve_ivp(
        lambda t, v: sign * force * np.cos(omega * t) / mass - v / tau,
        (start, times[-1]), [0.0], t_eval=times, method="DOP853",
        rtol=1e-9, atol=1e-12, max_step=period / 40)
    assert sol.success
    energy = 0.5 * mass * sol.y[0]**2
    return energy.mean(), energy.max()


mean_e, peak_e = newton(me, -1, 0.0)
mean_h, peak_h = newton(mh, +1, 0.0)
assert abs((mean_e + mean_h) / U - 1) < 1e-5
assert abs(mean_e / U - mu / me) < 1e-5
assert abs((peak_e + peak_h) / (2 * U) - 1) < 1e-5
for phase in (np.pi / 6, np.pi / 3, np.pi / 2):
    mean_p, peak_p = newton(mu, -1, phase)
    assert abs(mean_p / (U * (1 + 2 * np.sin(phase)**2)) - 1) < 1e-5
assert abs(peak_p / (8 * U) - 1) < 1e-5            # last phase is 90 degrees

# ---------- wave packet of the relative motion, length gauge ----------
n_grid, box, n_steps = 2048, 1200.0, 2000
x = (np.arange(n_grid) - n_grid // 2) * box / n_grid
kx = 2 * np.pi * np.fft.fftfreq(n_grid, box / n_grid)
kinetic = hbar**2 * kx**2 / (2 * mu)
psi0 = np.exp(-x**2 / (4 * 20.0**2)).astype(complex)
psi0 /= np.linalg.norm(psi0)
psi, dt, kin_sum = psi0.copy(), period / n_steps, 0.0
drift = np.exp(-1j * kinetic * dt / hbar)
for step in range(n_steps):
    slope = force * np.cos(omega * (step + 0.5) * dt)
    half_kick = np.exp(-0.5j * slope * x * dt / hbar)
    phi = np.fft.fft(half_kick * psi)
    kin_sum += np.sum(kinetic * abs(phi)**2) / np.sum(abs(phi)**2)
    psi = half_kick * np.fft.ifft(drift * phi)
phi0 = np.fft.fft(psi0)
kin_start = np.sum(kinetic * abs(phi0)**2) / np.sum(abs(phi0)**2)
U_packet = kin_sum / n_steps - kin_start
free = np.fft.ifft(np.exp(-1j * kinetic * period / hbar) * phi0)
overlap = np.vdot(free, psi)
phase_mod = -np.angle(overlap)
# the whole number of turns is fixed by the measured kinetic energy
turns = round((U_packet * period / hbar - phase_mod) / (2 * np.pi))
U_phase = (phase_mod + 2 * np.pi * turns) * hbar / period
assert abs(abs(overlap) - 1) < 1e-4
assert abs(U_packet / U - 1) < 1e-4
assert abs(U_phase / U - 1) < 1e-4

# ---------- scattering ----------
damped, relax = {}, {}
for temp, (mob_e, mob_h) in mobilities.items():
    taus = (0.1 * mob_e * me, 0.1 * mob_h * mh)    # 1 cm^2/Vs = 0.1 nm^2/(V fs)
    formula = sum(share * (omega * tau)**2 / (1 + (omega * tau)**2)
                  for share, tau in zip((U_e, U_h), taus))
    direct = newton(me, -1, 0.0, taus[0])[0] + newton(mh, 1, 0.0, taus[1])[0]
    assert abs(direct / formula - 1) < 1e-4
    damped[temp], relax[temp] = direct, taus

# ---------- reflection at the surface, normal incidence ----------
# unknowns r, t from continuity of E and H: 1 + r = t, 1 - r = n t
transmit = np.linalg.solve([[1, -1], [1, n_index]], [-1, 1])[1]
assert abs(transmit - 2 / (1 + n_index)) < 1e-12

# ---------- valence-band anisotropy: spin-3/2 hole Hamiltonian ----------
spin = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - spin[1:] * (spin[1:] + 1)), 1)
J = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(spin)]


def hole_masses(direction):
    """Heavy and light hole mass ratios along a direction."""
    n = np.array(direction) / np.linalg.norm(direction)
    inv = (lutt1 + 2.5 * lutt2) * np.eye(4, dtype=complex)
    for i in range(3):
        inv -= 2 * lutt2 * n[i]**2 * J[i] @ J[i]
        j = (i + 1) % 3
        inv -= 2 * lutt3 * n[i] * n[j] * (J[i] @ J[j] + J[j] @ J[i])
    values = np.linalg.eigvalsh(inv)
    return 1 / values[0], 1 / values[-1]


heavy100, light100 = hole_masses([1, 0, 0])
heavy111, light111 = hole_masses([1, 1, 1])
assert abs(heavy100 * (lutt1 - 2 * lutt2) - 1) < 1e-10
assert abs(heavy111 * (lutt1 - 2 * lutt3) - 1) < 1e-10
U_heavy100 = U_e + quiver(heavy100 * m0)
U_heavy111 = U_e + quiver(heavy111 * m0)
U_light100 = U_e + quiver(light100 * m0)


# ---------- nonparabolic conduction band: eps(1+alpha eps)=k^2/2m ----------
def band_energy(angle):
    parabolic = (hbar * k_peak * np.sin(angle))**2 / (2 * me)
    return (np.sqrt(1 + 4 * alpha * parabolic) - 1) / (2 * alpha)


mean_band = quad(band_energy, 0, 2 * np.pi)[0] / (2 * np.pi)
nonpar = mean_band / U_e - 1
assert abs(nonpar + 1.5 * alpha * U_e) < 1e-3      # next order is about 5e-4

# ---------- electron-hole attraction ----------
h = 0.1
r = h * np.arange(1, 3000)
hop = hbar**2 / (2 * mu * h**2)
ground = eigh_tridiagonal(2 * hop - coulomb / (eps_r * r),
                          -hop * np.ones(len(r) - 1), eigvals_only=True,
                          select="i", select_range=(0, 0))[0]
binding = -ground
radius = eps_r * hbar**2 / (mu * coulomb)
assert abs(binding / (coulomb / (2 * eps_r * radius)) - 1) < 1e-3
attraction = coulomb / (eps_r * excursion)


# ---------- interband tunnelling exponent, two-band imaginary time ----------
def tunnel_exponent(w):
    gamma = w * np.sqrt(mu * gap) / force
    area = quad(lambda u: np.sqrt(max(0.0, 1 - (np.sinh(u) / gamma)**2)),
                0, np.arcsinh(gamma))[0]
    return 2 * gap * area / (hbar * w), gamma


exponent, keldysh = tunnel_exponent(omega)
static = np.pi * np.sqrt(mu) * gap**1.5 / (2 * hbar * force)
assert abs(tunnel_exponent(omega / 1000)[0] / static - 1) < 1e-4
assert exponent < static

# ---------- density, temperature, field uniformity ----------
density = density_cm3 * 1e-21                      # nm^-3
polar_field = 4 * np.pi * coulomb * density * excursion / eps_r
fermi = hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * me)
thermal = const.k * 300 / const.e
wavelength = const.c * 1e-6 * period / n_index     # c in nm/fs
zone_edge = 2 * np.pi / lattice


def show(label, value, unit="", fmt=".2f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Reduced mass", mu_ratio, "m0", ".3f")
show("Electron mass (rough)", me_ratio, "m0", ".3f")
show("Hole mass implied", mh_ratio, "m0", ".3f")
show("Frequency", freq_THz, "THz", ".1f")
show("Peak internal field", field_kVcm, "kV/cm", ".1f")
show("Force e*E0", force, "eV/nm", ".4f")
show("hbar^2/m0", hbar**2 / m0, "eV nm^2", ".5f")
show("Photon energy", 1e3 * photon, "meV", ".4f")
show("PONDEROMOTIVE ENERGY U", 1e3 * U, "meV", ".3f")
show("U converted", U * const.e, "J", ".3e")
show("U / photon energy", U / photon)
show("Electron share of U", 1e3 * U_e, "meV")
show("Hole share of U", 1e3 * U_h, "meV")
show("U from Newton, two carriers", 1e3 * (mean_e + mean_h), "meV", ".3f")
show("U from packet kinetic energy", 1e3 * U_packet, "meV", ".3f")
show("U from packet phase", 1e3 * U_phase, "meV", ".3f")
show("Relative excursion amplitude", excursion, "nm", ".1f")
show("Peak relative wavenumber", k_peak, "1/nm", ".4f")
show("Peak pair energy, no drift", 2e3 * U, "meV", ".1f")
show("Mean energy, born at 90 deg", 1e3 * mean_p, "meV", ".1f")
show("Peak energy, born at 90 deg", 1e3 * peak_p, "meV", ".1f")
show("U if 10 kV/cm were rms", 2e3 * U, "meV", ".1f")
show("Refractive index (rough)", n_index, "", ".1f")
show("Field transmission", transmit, "", ".3f")
show("U if 10 kV/cm is in air", 1e3 * U * transmit**2, "meV")
show("Air field needed", field_kVcm / transmit, "kV/cm", ".1f")
for temp in mobilities:
    print(f"{temp} K mobilities e, h (rough): {mobilities[temp][0]:.0f}, "
          f"{mobilities[temp][1]:.0f} cm2/Vs")
    print(f"{temp} K relaxation times e, h: {relax[temp][0]:.0f}, "
          f"{relax[temp][1]:.0f} fs")
    show(f"{temp} K damped quiver energy", 1e3 * damped[temp], "meV")
print(f"Hole parameters g1,g2,g3 (rough): {lutt1}, {lutt2}, {lutt3}")
print(f"Heavy hole mass [100], [111]: {heavy100:.3f}, {heavy111:.3f} m0")
print(f"U heavy hole [100], [111]: {1e3*U_heavy100:.2f}, "
      f"{1e3*U_heavy111:.2f} meV")
print(f"Light hole [100]: mass {light100:.3f} m0, U {1e3*U_light100:.2f} meV")
show("Nonparabolicity alpha (rough)", alpha, "1/eV", ".1f")
show("Change of electron share", 100 * nonpar, "%")
show("Dielectric constant (rough)", eps_r, "", ".1f")
show("Exciton binding energy", 1e3 * binding, "meV")
show("Exciton radius", radius, "nm", ".1f")
show("Attraction at excursion", 1e3 * attraction, "meV")
show("LO phonon energy (rough)", 1e3 * phonon, "meV", ".0f")
show("Electron peak energy, no drift", 1e3 * peak_e, "meV", ".1f")
show("Band gap (rough)", gap, "eV")
show("Interband Keldysh parameter", keldysh)
show("Tunnelling exponent, static", static, "", ".0f")
show("Tunnelling exponent, 1 THz", exponent, "", ".0f")
show("Pair density chosen", density_cm3, "cm^-3", ".1e")
show("Polarization field / E0", 100 * polar_field / force, "%")
show("Electron Fermi energy", 1e3 * fermi, "meV", ".3f")
show("kT at 300 K", 1e3 * thermal, "meV", ".1f")
show("Excursion / wavelength inside", excursion / wavelength, "", ".1e")
show("Peak wavenumber / zone edge", 100 * k_peak / zone_edge, "%")
print("PASS")
```

Output:

```
Reduced mass: 0.058 m0
Electron mass (rough): 0.067 m0
Hole mass implied: 0.432 m0
Frequency: 1.0 THz
Peak internal field: 10.0 kV/cm
Force e*E0: 0.0010 eV/nm
hbar^2/m0: 0.07620 eV nm^2
Photon energy: 4.1357 meV
PONDEROMOTIVE ENERGY U: 19.203 meV
U converted: 3.077e-21 J
U / photon energy: 4.64
Electron share of U: 16.62 meV
Hole share of U: 2.58 meV
U from Newton, two carriers: 19.203 meV
U from packet kinetic energy: 19.203 meV
U from packet phase: 19.203 meV
Relative excursion amplitude: 76.8 nm
Peak relative wavenumber: 0.2418 1/nm
Peak pair energy, no drift: 38.4 meV
Mean energy, born at 90 deg: 57.6 meV
Peak energy, born at 90 deg: 153.6 meV
U if 10 kV/cm were rms: 38.4 meV
Refractive index (rough): 3.6
Field transmission: 0.435
U if 10 kV/cm is in air: 3.63 meV
Air field needed: 23.0 kV/cm
300 K mobilities e, h (rough): 8000, 400 cm2/Vs
300 K relaxation times e, h: 305, 98 fs
300 K damped quiver energy: 13.77 meV
77 K mobilities e, h (rough): 100000, 5000 cm2/Vs
77 K relaxation times e, h: 3809, 1227 fs
77 K damped quiver energy: 19.13 meV
Hole parameters g1,g2,g3 (rough): 7.0, 2.1, 2.9
Heavy hole mass [100], [111]: 0.357, 0.833 m0
U heavy hole [100], [111]: 19.74, 17.96 meV
Light hole [100]: mass 0.089 m0, U 29.10 meV
Nonparabolicity alpha (rough): 0.6 1/eV
Change of electron share: -1.45 %
Dielectric constant (rough): 12.9
Exciton binding energy: 4.74 meV
Exciton radius: 11.8 nm
Attraction at excursion: 1.45 meV
LO phonon energy (rough): 36 meV
Electron peak energy, no drift: 33.2 meV
Band gap (rough): 1.42 eV
Interband Keldysh parameter: 4.30
Tunnelling exponent, static: 2319
Tunnelling exponent, 1 THz: 1293
Pair density chosen: 1.0e+14 cm^-3
Polarization field / E0: 1.08 %
Electron Fermi energy: 0.117 meV
kT at 300 K: 25.9 meV
Excursion / wavelength inside: 9.2e-04
Peak wavenumber / zone edge: 2.17 %
PASS
```
